# How logarithmic recovery steepens the exponent of a delayed bias-temperature measurement: verification in Python

```python
"""
Result under test: a bias-temperature shift S = A*t**n, read after a fixed delay,
appears as M = S - R. If the logarithmic recovery loss R does not depend on the
stress time t, the local exponent is n/(1-R/S), larger than the intrinsic n.
Symbols: A shift at 1 s (mV), n intrinsic exponent, B loss per e-fold of delay (mV),
tau0 shortest emission time (s), G cumulative trap label (mV).
The independent side is an explicit list of traps with first-order kinetics.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import exp1, gamma

A, n, B, tau0 = 5.0, 0.15, 0.2, 1e-6
delay = 1.0
times = np.logspace(1, 4, 10)
logt = np.log(times)

# Explicit traps of equal weight, capture times up to 1e10 s
amp = A / gamma(1 - n)
count = 200000
dG = amp * (1e10) ** n / count
G = (np.arange(count) + 0.5) * dG
ln_tc = np.log(G / amp) / n
ln_te = np.log(tau0) + G / B


def filled(t):
    return -np.expm1(-np.exp(np.log(t) - ln_tc))


def trap_total(t):
    return dG * np.sum(filled(t))


def trap_read(t, td, ln_emit=ln_te):
    return dG * np.sum(filled(t) * np.exp(-np.exp(np.log(td) - ln_emit)))


def trap_loss(t, td, ln_emit=ln_te):
    return dG * np.sum(filled(t) * -np.expm1(-np.exp(np.log(td) - ln_emit)))


def log_slope(func, t, h=0.01):
    return (np.log(func(t * np.exp(h))) - np.log(func(t * np.exp(-h)))) / (2 * h)


def fit(values, x=logt):
    return np.polyfit(x, np.log(values), 1)


def S(t):
    return A * t ** n


def R(td):
    x = td / tau0
    return B * (np.log(x) + np.euler_gamma + exp1(x))


def local_formula(t, td):
    return n / (1 - R(td) / S(t))


# Zero-delay power law and delayed readings from the trap list
for t in times:
    assert abs(trap_total(t) / S(t) - 1) < 2e-5
    for td in (1e-6, 1e-3, 1.0):
        assert abs(trap_read(t, td) - (S(t) - R(td))) < 1e-3
assert abs(R(delay) - B * (np.log(delay / tau0) + np.euler_gamma)) < 1e-9

# Local exponent, its curvature and its dependence on delay
for t in (10.0, 1e3, 1e4):
    def reading(u):
        return trap_read(u, delay)
    nm = log_slope(reading, t)
    assert abs(nm - local_formula(t, delay)) < 2e-4
    h = 0.1
    bend = (log_slope(reading, t * np.exp(h))
            - log_slope(reading, t * np.exp(-h))) / (2 * h)
    assert abs(bend + nm * (nm - n)) < 3e-4
    up = log_slope(lambda u: trap_read(u, delay * np.exp(h)), t)
    down = log_slope(lambda u: trap_read(u, delay * np.exp(-h)), t)
    assert abs((up - down) / (2 * h) - nm * B / reading(t)) < 3e-4

# Fitted exponent and its expression as a positive average of segment slopes
M = np.array([trap_read(t, delay) for t in times])
slope, offset = fit(M)
N = len(times)
j = np.arange(1, N)
weights = 6 * j * (N - j) / (N * (N ** 2 - 1))
segments = np.diff(np.log(M)) / np.diff(logt)
assert abs(weights.sum() - 1) < 1e-12
assert abs(weights @ segments - slope) < 1e-10
assert slope > n + 0.02
residual = np.max(np.abs(np.exp(np.log(M) - offset - slope * logt) - 1))

# Control: emission independent of capture, same recovery curve after first stress
width = S(times[0]) / B
golden = (np.sqrt(5) - 1) / 2
ln_te_free = np.log(tau0) + width * ((np.arange(count) * golden) % 1.0)
for td in (1e-4, 1e-2, 1.0):
    assert abs(trap_loss(times[0], td, ln_te_free) - R(td)) < 0.02
slope_free = fit([trap_read(t, delay, ln_te_free) for t in times])[0]
assert abs(slope_free - n) < 2e-3

# Control: late-captured traps emit first
ln_te_rev = np.log(100.0) - ln_tc
slope_rev = fit([trap_read(t, delay, ln_te_rev) for t in times])[0]
assert slope_rev < n - 0.02

# General criterion where the loss does depend on stress time
for t, emit in ((0.03, ln_te), (0.1, ln_te), (30.0, ln_te_rev)):
    mu = log_slope(lambda u: trap_loss(u, delay, emit), t)
    rho = trap_loss(t, delay, emit) / S(t)
    nm = log_slope(lambda u: trap_read(u, delay, emit), t)
    assert abs(nm - (n + (n - mu) * rho / (1 - rho))) < 1e-3
    assert (nm > n) == (mu < n)

# Edge of validity at short stress
tau_star = (B * np.log(delay / tau0) / amp) ** (1 / n)
short = 0.01
short_formula, short_traps = S(short) - R(delay), trap_read(short, delay)
assert short_formula < 0 < short_traps

# Cure by increments, and its noise cost
mid = 0.5 * (logt[1:] + logt[:-1])
slope_inc = fit(np.diff(M), mid)[0]
assert abs(slope_inc - n) < 3e-4
q = times[1] / times[0]
assert np.allclose(np.diff(M), S(times[:-1]) * (q ** n - 1), atol=1e-3)
noise = 0.05
rng = np.random.default_rng(7)
noisy = M[:, None] + noise * rng.standard_normal((N, 4000))
sd_direct = np.std(np.polyfit(logt, np.log(noisy), 1)[0])
steps = np.diff(noisy, axis=0)
assert steps.min() > 0
sd_inc = np.std(np.polyfit(mid, np.log(steps), 1)[0])
assert sd_inc > sd_direct

# Extrapolation at the stress condition
limit = 50.0
life_true = brentq(lambda x: S(np.exp(x)) - limit, 0, 40)
life_true = np.exp(life_true)
life_fit = np.exp((np.log(limit) - offset) / slope)
cross = np.exp((np.log(A) - offset) / (slope - n))
ten_years = 10 * const.Julian_year
fit_ten = np.exp(offset + slope * np.log(ten_years))
assert life_fit < life_true and fit_ten > S(ten_years)
assert times[-1] < cross < life_fit

# Neglected: stress interrupted by each reading
occupied = np.zeros(count)
previous, interrupted = 0.0, []
for t in times:
    occupied = 1 - (1 - occupied) * np.exp(-np.exp(np.log(t - previous) - ln_tc))
    occupied = occupied * np.exp(-np.exp(np.log(delay) - ln_te))
    interrupted.append(dG * occupied.sum())
    previous = t
slope_int = fit(interrupted)[0]
assert abs(slope_int - slope) < 2e-3

# Neglected: loss growing slowly with stress time
growth = 0.05
slope_grow = fit(S(times) - R(delay) * (times / times[0]) ** growth)[0]
assert n < slope_grow < slope

# Neglected: trapped charge lowers the stress overdrive
overdrive, power = 1000.0, 3.0


def fed_back(t):
    return brentq(lambda s: s - S(t) * (1 - s / overdrive) ** power, 0, overdrive)


S_fb = np.array([fed_back(t) for t in times])
slope_fb0, slope_fb = fit(S_fb)[0], fit(S_fb - R(delay))[0]
life_fb = np.exp(brentq(lambda x: fed_back(np.exp(x)) - limit, 0, 40))

# Neglected: temperature drift, counting statistics, occupation, layer fields
drift = 0.5 * 0.7
slope_drift = fit(M - drift)[0]
t_ox, t_hk, k_ox, k_hk = 0.8, 2.5, 3.9, 20.0
eot = t_ox + t_hk * k_ox / k_hk
field_ox = overdrive * 1e-3 / eot * 10
field_hk = field_ox * k_ox / k_hk
cap = k_ox * const.epsilon_0 / (eot * 1e-9)
area = 10e-12
step_mV = const.e / (cap * area) * 1e3
sd_loss = np.sqrt(R(delay) * step_mV)
density = S(times[-1]) * 1e-3 * cap / const.e * 1e-4
temperature = const.zero_Celsius + 125
kT = const.k * temperature / const.e
depth = 0.5
shift_eV = field_ox * 0.1 * depth
empty = 1 / (1 + np.exp(shift_eV / (2 * kT)))

print(f"Inputs: A = {A:.1f} mV at 1 s, n = {n:.2f}, tau0 = {tau0:.0e} s")
print(f"Loss rate B = {B:.2f} mV per e-fold = {B*np.log(10):.3f} mV per decade")
print(f"Readings: {N} from {times[0]:.0f} s to {times[-1]:.0f} s, log-spaced")
for td in (1e-6, 1e-3, 1.0):
    sl = fit([trap_read(t, td) for t in times])[0]
    print(f"Delay {td:.0e} s: loss {R(td):.3f} mV, fitted exponent {sl:.4f}")
for t in (10.0, 100.0, 1e3, 1e4):
    print(f"t = {t:.0f} s, delay 1 s: S = {S(t):.3f} mV, M = "
          f"{trap_read(t, delay):.3f} mV, R/S = {R(delay)/S(t):.3f}, "
          f"local exponent {local_formula(t, delay):.4f}")
print(f"Largest deviation of 1 s data from fitted line: {100*residual:.2f} %")
print(f"Filling time tau_star for 1 s delay: {tau_star:.4f} s")
print(f"Stress {short} s, delay 1 s: formula {short_formula:.3f} mV, "
      f"traps {short_traps:.3f} mV")
print(f"Control, independent emission: fitted exponent {slope_free:.4f}")
print(f"Control, reversed pairing: fitted exponent {slope_rev:.4f}")
print(f"Exponent from increments of 1 s data: {slope_inc:.4f}")
print(f"Readout noise {noise:.2f} mV: exponent s.d. direct {sd_direct:.4f}, "
      f"increments {sd_inc:.4f}")
print(f"Criterion {limit:.0f} mV: true-law lifetime {life_true:.3e} s = "
      f"{life_true/const.day:.1f} days")
print(f"Lifetime from 1 s delayed fit: {life_fit:.3e} s = "
      f"{life_fit/const.day:.1f} days")
print(f"Delayed fit crosses true law at {cross:.3e} s")
print(f"Shift at 10 years of stress: law {S(ten_years):.1f} mV, "
      f"delayed fit {fit_ten:.1f} mV")
print("Neglected effects (1 s delay unless stated):")
print(f"Interrupted stress: fitted exponent {slope_int:.4f}")
print(f"Loss growing as t^{growth:.2f}: fitted exponent {slope_grow:.4f}")
print(f"Overdrive {overdrive:.0f} mV, rough acceleration power {power:.0f}")
print(f"Field feedback: exponent no delay {slope_fb0:.4f}, delayed {slope_fb:.4f}")
print(f"Field feedback: true lifetime to {limit:.0f} mV {life_fb:.3e} s")
print(f"Offset {drift:.2f} mV (rough 0.5 K x 0.7 mV/K): exponent {slope_drift:.4f}")
print(f"Stack: {t_ox} nm SiO2 (k {k_ox}) + {t_hk} nm HfO2 (k {k_hk:.0f}), "
      f"EOT {eot:.3f} nm")
print(f"Overdrive field: SiO2 {field_ox:.2f} MV/cm, HfO2 {field_hk:.2f} MV/cm")
print(f"Charge density for S at 1e4 s: {density:.2e} cm^-2")
print(f"Area {area*1e12:.0f} um2: {step_mV*1e3:.3f} uV per charge, "
      f"loss s.d. {sd_loss:.3f} mV")
print(f"T = {temperature:.2f} K, kT = {kT:.4f} eV; level shift at "
      f"{depth} nm depth {shift_eV:.3f} eV")
print(f"Empty fraction under stress, level crossing midway: {100*empty:.2f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Inputs: A = 5.0 mV at 1 s, n = 0.15, tau0 = 1e-06 s
Loss rate B = 0.20 mV per e-fold = 0.461 mV per decade
Readings: 10 from 10 s to 10000 s, log-spaced
Delay 1e-06 s: loss 0.159 mV, fitted exponent 0.1521
Delay 1e-03 s: loss 1.497 mV, fitted exponent 0.1727
Delay 1e+00 s: loss 2.879 mV, fitted exponent 0.2017
t = 10 s, delay 1 s: S = 7.063 mV, M = 4.184 mV, R/S = 0.408, local exponent 0.2532
t = 100 s, delay 1 s: S = 9.976 mV, M = 7.098 mV, R/S = 0.289, local exponent 0.2108
t = 1000 s, delay 1 s: S = 14.092 mV, M = 11.213 mV, R/S = 0.204, local exponent 0.1885
t = 10000 s, delay 1 s: S = 19.905 mV, M = 17.027 mV, R/S = 0.145, local exponent 0.1754
Largest deviation of 1 s data from fitted line: 4.13 %
Filling time tau_star for 1 s delay: 0.0390 s
Stress 0.01 s, delay 1 s: formula -0.373 mV, traps 0.106 mV
Control, independent emission: fitted exponent 0.1500
Control, reversed pairing: fitted exponent 0.0282
Exponent from increments of 1 s data: 0.1500
Readout noise 0.05 mV: exponent s.d. direct 0.0011, increments 0.0061
Criterion 50 mV: true-law lifetime 4.642e+06 s = 53.7 days
Lifetime from 1 s delayed fit: 1.778e+06 s = 20.6 days
Delayed fit crosses true law at 1.100e+05 s
Shift at 10 years of stress: law 94.2 mV, delayed fit 142.1 mV
Neglected effects (1 s delay unless stated):
Interrupted stress: fitted exponent 0.2017
Loss growing as t^0.05: fitted exponent 0.1921
Overdrive 1000 mV, rough acceleration power 3
Field feedback: exponent no delay 0.1448, delayed 0.1972
Field feedback: true lifetime to 50 mV 1.295e+07 s
Offset 0.35 mV (rough 0.5 K x 0.7 mV/K): exponent 0.2109
Stack: 0.8 nm SiO2 (k 3.9) + 2.5 nm HfO2 (k 20), EOT 1.288 nm
Overdrive field: SiO2 7.77 MV/cm, HfO2 1.51 MV/cm
Charge density for S at 1e4 s: 3.33e+11 cm^-2
Area 10 um2: 0.597 uV per charge, loss s.d. 0.041 mV
T = 398.15 K, kT = 0.0343 eV; level shift at 0.5 nm depth 0.388 eV
Empty fraction under stress, level crossing midway: 0.35 %
ALL CHECKS PASSED
```
